# Image energy of a charged defect in an anisotropic orthorhombic supercell: verification in Python

```python
# Result under test: image energy per cell of a point charge q repeated on an
# orthorhombic lattice in a dielectric with tensor eps and neutral background:
#   E = q^2/(8 pi eps0) * psi,
#   psi = sum_R' erfc(g rho)/(sqrt(det eps) rho)
#         + (4 pi/V) sum_G' exp(-G.eps.G/(4 g^2))/(G.eps.G)
#         - 2 g/sqrt(pi det eps) - pi/(V g^2),   rho = sqrt(R.eps^-1.R).
# R, G: direct and reciprocal lattice vectors without zero; V: cell volume;
# g: free splitting parameter. Lengths in nm, energies in eV, psi in 1/nm.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm


def lattice(steps, counts):
    """Nonzero vectors of a rectangular lattice."""
    axes = [np.arange(-n, n + 1) * d for n, d in zip(counts, steps)]
    pts = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1).reshape(-1, 3)
    return np.delete(pts, len(pts) // 2, axis=0)


def quad_form(vectors, matrix):
    return ((vectors @ matrix) * vectors).sum(axis=1)


def default_split(edges, eps):
    scaled_volume = np.prod(edges) / np.sqrt(np.linalg.det(eps))
    return np.sqrt(np.pi) / scaled_volume ** (1 / 3)


def ewald_parts(edges, eps, split=None):
    edges = np.asarray(edges, float)
    g = default_split(edges, eps) if split is None else split
    low, high = np.linalg.eigvalsh(eps)[[0, -1]]
    det, volume = np.linalg.det(eps), np.prod(edges)
    n_real = np.ceil(6.5 * np.sqrt(high) / (g * edges)).astype(int)
    n_rec = np.ceil(13 * g * edges / (2 * np.pi * np.sqrt(low))).astype(int)
    rho = np.sqrt(quad_form(lattice(edges, n_real), np.linalg.inv(eps)))
    geg = quad_form(lattice(2 * np.pi / edges, n_rec), eps)
    return np.array([
        np.sum(erfc(g * rho) / rho) / np.sqrt(det),
        4 * np.pi / volume * np.sum(np.exp(-geg / (4 * g * g)) / geg),
        -2 * g / np.sqrt(np.pi * det),
        -np.pi / (volume * g * g)])


def ewald(edges, eps, split=None):
    return ewald_parts(edges, eps, split).sum()


# Quadrature on the unit sphere
cos_t, w_t = np.polynomial.legendre.leggauss(60)
azimuth = 2 * np.pi * np.arange(120) / 120
sin_t = np.sqrt(1 - cos_t ** 2)
SPHERE = np.stack([np.outer(sin_t, np.cos(azimuth)),
                   np.outer(sin_t, np.sin(azimuth)),
                   np.outer(cos_t, np.ones(120))], axis=-1).reshape(-1, 3)
WEIGHT = np.repeat(w_t, 120) * 2 * np.pi / 120


def extrapolate(values):
    """Limit h -> 0 of a power series in h from values at h, h/2, h/4, ..."""
    table, order = list(values), 1
    while len(table) > 1:
        table = [(2 ** order * b - a) / (2 ** order - 1)
                 for a, b in zip(table[:-1], table[1:])]
        order += 1
    return table[0]


def damped_direct_sum(edges, eps):
    """Real-space sum minus background, isotropic damping exp(-lam r^2)."""
    edges = np.asarray(edges, float)
    lams = 1 / (3 * edges.max()) ** 2 / 2.0 ** np.arange(4)
    reach = 6 / np.sqrt(lams[-1])
    pts = lattice(edges, np.ceil(reach / edges).astype(int))
    inv, root = np.linalg.inv(eps), np.sqrt(np.linalg.det(eps))
    potential = 1 / (root * np.sqrt(quad_form(pts, inv)))
    r2 = (pts ** 2).sum(axis=1)
    angular = np.sum(WEIGHT / (root * np.sqrt(quad_form(SPHERE, inv))))
    return extrapolate([np.sum(np.exp(-lam * r2) * potential)
                        - angular / (2 * lam * np.prod(edges))
                        for lam in lams])


def gaussian_psi(edges, eps, width):
    """Twice the periodic minus isolated field energy of Gaussian charges."""
    edges = np.asarray(edges, float)
    counts = np.ceil(6 / width * edges / (2 * np.pi)).astype(int)
    gvec = lattice(2 * np.pi / edges, counts)
    g2 = (gvec ** 2).sum(axis=1)
    periodic = 4 * np.pi / np.prod(edges) * np.sum(
        np.exp(-g2 * width ** 2) / quad_form(gvec, eps))
    angular = np.sum(WEIGHT / quad_form(SPHERE, eps))
    isolated = angular / (2 * np.pi ** 2) * np.sqrt(np.pi) / (2 * width)
    return periodic - isolated


def gaussian_limit(edges, eps):
    widths = 0.1 * min(edges) / np.sqrt(2.0) ** np.arange(4)
    return extrapolate([gaussian_psi(edges, eps, s) for s in widths])


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Isolated potential: flux of -eps grad(phi) through two spheres
full_eps = np.array([[9.0, 1.5, 0.5], [1.5, 6.0, -1.0], [0.5, -1.0, 4.0]])


def isolated_potential(pts):
    return 1 / np.sqrt(np.linalg.det(full_eps)
                       * quad_form(pts, np.linalg.inv(full_eps)))


def flux(center):
    pts, h = SPHERE + center, 1e-4
    grad = np.stack([(isolated_potential(pts + h * u)
                      - isolated_potential(pts - h * u)) / (2 * h)
                     for u in np.eye(3)], axis=1)
    return -np.sum(WEIGHT * ((grad @ full_eps) * SPHERE).sum(axis=1))


flux_in = flux(np.zeros(3))
flux_out = flux(np.array([1.5, 1.0, 0.8]))
assert close(flux_in, 4 * np.pi, 1e-6)
assert abs(flux_out) < 1e-6

# Full tensor: Ewald against two independent roads, and free split parameter
test_edges = np.array([1.0, 1.2, 0.9])
psi_full = ewald(test_edges, full_eps)
psi_full_direct = damped_direct_sum(test_edges, full_eps)
psi_full_gauss = gaussian_limit(test_edges, full_eps)
assert close(psi_full, psi_full_direct, 1e-5)
assert close(psi_full, psi_full_gauss, 1e-5)
g0 = default_split(test_edges, full_eps)
for factor in (0.6, 1.7):
    assert close(ewald(test_edges, full_eps, factor * g0), psi_full, 1e-10)

# Isotropic cube
alpha_direct = -damped_direct_sum(np.ones(3), np.eye(3))
alpha = -ewald(np.ones(3), np.eye(3))
assert close(alpha, alpha_direct, 1e-5)
iso_eps, iso_edge = 10.0, 1.5
e_iso = COULOMB / 2 * ewald([iso_edge] * 3, iso_eps * np.eye(3))
e_iso_formula = -alpha_direct * COULOMB / (2 * iso_eps * iso_edge)
assert close(e_iso, e_iso_formula, 1e-5)

# Worked example: rough values for bulk 2H-MoS2, charge -1
a_lat, c_lat, eps_in, eps_out, charge = 0.316, 1.23, 15.0, 6.0, -1
half_k = charge ** 2 * COULOMB / 2
edges = np.array([5 * a_lat, 3 * np.sqrt(3) * a_lat, c_lat])
eps = np.diag([eps_in, eps_in, eps_out])
volume, det = np.prod(edges), np.linalg.det(eps)
split = default_split(edges, eps)
parts = half_k * ewald_parts(edges, eps)
energy = parts.sum()
energy_direct = half_k * damped_direct_sum(edges, eps)
energy_gauss = half_k * gaussian_limit(edges, eps)
assert close(energy, energy_direct, 1e-5)
assert close(energy, energy_gauss, 1e-5)
energy_other_split = half_k * ewald(edges, eps, 1.5 * split)
assert close(energy, energy_other_split, 1e-10)

# Cubic formulas with mean dielectric constants
edge_mean = volume ** (1 / 3)
eps_arith, eps_geom = np.trace(eps) / 3, det ** (1 / 3)
e_arith = -alpha * half_k / (eps_arith * edge_mean)
e_geom = -alpha * half_k / (eps_geom * edge_mean)
matched = np.sqrt(np.diag(eps)) * (volume / np.sqrt(det)) ** (1 / 3)
e_matched = half_k * damped_direct_sum(matched, eps)
assert close(e_matched, e_geom, 1e-5)

# Uniform enlargement against stacking along the c axis
e_double = half_k * ewald(2 * edges, eps)
assert close(half_k * gaussian_limit(2 * edges, eps), energy / 2, 1e-5)
assert close(e_double, energy / 2, 1e-10)


def stacked(height):
    return half_k * ewald([edges[0], edges[1], height], eps)


stack = [stacked(n * c_lat) for n in range(1, 5)]
tall = [edges[0], edges[1], 4 * c_lat]
e_tall_gauss = half_k * gaussian_limit(tall, eps)
assert abs(e_tall_gauss - stack[3]) < 1e-5 and e_tall_gauss > 0
area = edges[0] * edges[1]
slope = half_k * np.pi / (3 * area * eps_out)
slope_ewald = (stacked(5 * c_lat) - stack[3]) / c_lat
assert close(slope_ewald, slope, 1e-6)
intercept = stack[3] - slope * 4 * c_lat
zero_height = brentq(stacked, 2.0, 6.0)
assert close(-intercept / slope, zero_height, 1e-4)

# Neglected effects
width = 0.15
shift_width = half_k * gaussian_psi(edges, eps, width) - energy
shift_out = half_k * ewald(edges, np.diag([15.0, 15.0, 1.1 * eps_out])) - energy
shift_in = half_k * ewald(
    edges, np.diag([1.1 * eps_in, 1.1 * eps_in, eps_out])) - energy
temperature, carriers_cm3, mass = 300.0, 1e18, 0.6
kt = sc.k * temperature / sc.e
kappa = np.sqrt(4 * np.pi * COULOMB * carriers_cm3 * 1e-21 / kt)
e_debye = -half_k * kappa / np.sqrt(det)
# Same quantity from the wave-vector integral, with k = kappa tan(t)
node, w_node = np.polynomial.legendre.leggauss(100)
angle, w_angle = (node + 1) * np.pi / 4, w_node * np.pi / 4
eps_dir = quad_form(SPHERE, eps)[:, None]
radial = (w_angle / (eps_dir * np.sin(angle) ** 2
                     + np.cos(angle) ** 2)).sum(axis=1) / eps_dir[:, 0]
e_debye_integral = -half_k * kappa * np.sum(WEIGHT * radial) / (2 * np.pi ** 2)
assert close(e_debye, e_debye_integral, 1e-6)
dos_cm3 = 2e-6 * (mass * sc.m_e * sc.k * temperature
                  / (2 * np.pi * sc.hbar ** 2)) ** 1.5
assert carriers_cm3 / dos_cm3 < 0.2

print(f"e^2/(4 pi eps0) = {COULOMB:.6f} eV nm")
print(f"flux, charge inside / 4 pi = {flux_in / (4 * np.pi):.8f}")
print(f"flux, charge outside = {flux_out:.1e}")
print("full-tensor test cell edges (nm):", test_edges)
print("full test tensor:", full_eps.tolist())
print(f"  psi Ewald       = {psi_full:.7f} 1/nm")
print(f"  psi direct sum  = {psi_full_direct:.7f} 1/nm")
print(f"  psi Gaussians   = {psi_full_gauss:.7f} 1/nm")
print(f"cubic Madelung constant, Ewald  = {alpha:.7f}")
print(f"cubic Madelung constant, direct = {alpha_direct:.7f}")
print(f"isotropic cube: eps = {iso_eps:.0f}, L = {iso_edge} nm")
print(f"  E Ewald = {e_iso:.6f} eV, formula = {e_iso_formula:.6f} eV")
print(f"MoS2-like: a = {a_lat} nm, c = {c_lat} nm, q = {charge} e")
print(f"  eps in plane = {eps_in}, out of plane = {eps_out}")
print("  edges (nm):", np.round(edges, 4))
print("  scaled edges (nm):", np.round(edges / np.sqrt(np.diag(eps)), 4))
print(f"  V = {volume:.4f} nm^3, det eps = {det:.1f}")
print(f"  splitting parameter = {split:.4f} 1/nm")
for label, value in zip(("real", "reciprocal", "self", "background"), parts):
    print(f"  {label} part = {value:.6f} eV")
print(f"  image energy E = {energy:.6f} eV = {1000 * energy:.2f} meV")
print(f"  correction -E = {-energy:.6f} eV")
print(f"  E, split 1.5 times larger = {energy_other_split:.6f} eV")
print(f"  E direct sum = {energy_direct:.6f} eV")
print(f"  E Gaussians  = {energy_gauss:.6f} eV")
print(f"V^(1/3) = {edge_mean:.4f} nm")
print(f"arithmetic mean eps = {eps_arith:.3f}: E = {e_arith:.6f} eV")
print(f"geometric mean eps = {eps_geom:.3f}: E = {e_geom:.6f} eV")
print("matched cell edges (nm):", np.round(matched, 4))
print(f"  E direct sum, matched cell = {e_matched:.6f} eV")
print(f"all edges doubled: E = {e_double:.6f} eV")
for n, value in enumerate(stack, 1):
    print(f"{n} cells along c, height {n * c_lat:.2f} nm: E = {value:.6f} eV")
print(f"4 cells, Gaussian road: E = {e_tall_gauss:.6f} eV")
print(f"slope formula = {slope:.6f}, Ewald = {slope_ewald:.6f} eV/nm")
print(f"intercept of the line = {intercept:.6f} eV")
print(f"E crosses zero at height = {zero_height:.4f} nm")
print(f"charge width {width} nm (std. dev.): shift = {shift_width:.6f} eV")
print(f"eps out of plane +10%: shift = {shift_out:.6f} eV")
print(f"eps in plane +10%: shift = {shift_in:.6f} eV")
print(f"carriers {carriers_cm3:.0e} cm^-3 at {temperature:.0f} K")
print(f"  kappa = {kappa:.4f} 1/nm (scaled coordinates)")
print(f"  linear screening free energy = {e_debye:.6f} eV")
print(f"  by wave-vector integral = {e_debye_integral:.6f} eV")
print(f"  one-valley density of states, mass {mass} m_e = {dos_cm3:.2e} cm^-3")
print(f"  carriers / one-valley density of states = {carriers_cm3 / dos_cm3:.3f}")
print("all good")
```

It prints:

```
e^2/(4 pi eps0) = 1.439965 eV nm
flux, charge inside / 4 pi = 1.00000000
flux, charge outside = 7.4e-09
full-tensor test cell edges (nm): [1.  1.2 0.9]
full test tensor: [[9.0, 1.5, 0.5], [1.5, 6.0, -1.0], [0.5, -1.0, 4.0]]
  psi Ewald       = -0.4602957 1/nm
  psi direct sum  = -0.4602957 1/nm
  psi Gaussians   = -0.4602957 1/nm
cubic Madelung constant, Ewald  = 2.8372975
cubic Madelung constant, direct = 2.8372975
isotropic cube: eps = 10, L = 1.5 nm
  E Ewald = -0.136187 eV, formula = -0.136187 eV
MoS2-like: a = 0.316 nm, c = 1.23 nm, q = -1 e
  eps in plane = 15.0, out of plane = 6.0
  edges (nm): [1.58  1.642 1.23 ]
  scaled edges (nm): [0.408  0.424  0.5021]
  V = 3.1910 nm^3, det eps = 1350.0
  splitting parameter = 4.0024 1/nm
  real part = 0.004050 eV
  reciprocal part = 0.004744 eV
  self part = -0.088497 eV
  background part = -0.044249 eV
  image energy E = -0.123952 eV = -123.95 meV
  correction -E = 0.123952 eV
  E, split 1.5 times larger = -0.123952 eV
  E direct sum = -0.123952 eV
  E Gaussians  = -0.123952 eV
V^(1/3) = 1.4722 nm
arithmetic mean eps = 12.000: E = -0.115629 eV
geometric mean eps = 11.052: E = -0.125547 eV
matched cell edges (nm): [1.7151 1.7151 1.0848]
  E direct sum, matched cell = -0.125547 eV
all edges doubled: E = -0.061976 eV
1 cells along c, height 1.23 nm: E = -0.123952 eV
2 cells along c, height 2.46 nm: E = -0.064575 eV
3 cells along c, height 3.69 nm: E = -0.004998 eV
4 cells along c, height 4.92 nm: E = 0.054579 eV
4 cells, Gaussian road: E = 0.054579 eV
slope formula = 0.048437, Ewald = 0.048437 eV/nm
intercept of the line = -0.183729 eV
E crosses zero at height = 3.7932 nm
charge width 0.15 nm (std. dev.): shift = 0.005399 eV
eps out of plane +10%: shift = 0.003207 eV
eps in plane +10%: shift = 0.008482 eV
carriers 1e+18 cm^-3 at 300 K
  kappa = 0.8366 1/nm (scaled coordinates)
  linear screening free energy = -0.016394 eV
  by wave-vector integral = -0.016394 eV
  one-valley density of states, mass 0.6 m_e = 1.17e+19 cm^-3
  carriers / one-valley density of states = 0.086
all good
```
